# Crossover temperature and tunnelling plateau for hydrogen hopping on Cu(001): verification in Python

```python
"""Hydrogen hopping through a one-dimensional periodic barrier.
Result under test: T_c = hbar*omega_b/(2*pi*k) marks the divergence of the
parabolic-barrier thermal rate; the plateau is nu_0*P(E_0), and the hop rate
levels off at T_L, defined by k(T_L) = 2*k(0), which need not equal T_c.
V(x) = V0*(sin(pi x/a)^2 + r*sin(2 pi x/a)^2): height V0, site spacing a,
shape r. theta: barrier action/hbar; P: transmission; nu: well frequency;
J: tunnelling matrix element; gamma: dephasing rate.
Energies in eV, lengths in nm, times in s. Rates are per neighbouring site.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

KB = const.k / const.e
HBAR = const.hbar / const.e
H = const.h / const.e
MASS_H = const.m_p + const.m_e
MASS_D = const.physical_constants["deuteron mass"][0] + const.m_e
V0 = 0.20
SPACING = 0.26
NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)
ANGLES = NODES * np.pi / 2
ANGLE_WEIGHTS = WEIGHTS * np.pi / 2


class Barrier:
    def __init__(self, r, mass):
        self.r = r
        # hbar^2/(2m) in eV nm^2
        self.kin = const.hbar**2 / (2 * mass) / const.e * 1e18
        pref = 2 * np.pi / SPACING
        self.hw_well = pref * np.sqrt(self.kin * V0 * (1 + 4 * r))
        self.hw_top = pref * np.sqrt(self.kin * V0 * (1 - 4 * r))
        self.t_c = self.hw_top / (2 * np.pi * KB)
        low, high = self.bands(0.0), self.bands(np.pi / SPACING)
        centre = (low + high) / 2
        keep = centre < V0
        self.energy = centre[keep]
        self.width = np.abs(high - low)[keep]
        self.theta = np.array([self.action(e) for e in self.energy])
        self.nu = np.array([self.frequency(e) for e in self.energy])
        self.prob = 1 / (1 + np.exp(2 * self.theta))
        self.plateau = self.nu[0] * self.prob[0]

    def potential(self, x):
        u = np.pi * x / SPACING
        return V0 * (np.sin(u)**2 + self.r * np.sin(2 * u)**2)

    def bands(self, q):
        n = np.arange(-20, 21)
        g = 2 * np.pi / SPACING
        ham = np.diag(self.kin * (q + g * n)**2 + V0 * (1 + self.r) / 2)
        for step, amp in ((1, -V0 / 4), (2, -self.r * V0 / 4)):
            side = np.full(len(n) - step, amp)
            ham += np.diag(side, step) + np.diag(side, -step)
        return np.linalg.eigvalsh(ham)[:10]

    def turning(self, e):
        return brentq(lambda x: self.potential(x) - e, 0, SPACING / 2,
                      xtol=1e-15)

    def action(self, e):
        half = SPACING / 2 - self.turning(e)
        x = SPACING / 2 + half * np.sin(ANGLES)
        root = np.sqrt(np.maximum(self.potential(x) - e, 0) / self.kin)
        return np.sum(ANGLE_WEIGHTS * half * np.cos(ANGLES) * root)

    def frequency(self, e):
        xt = self.turning(e)
        x = xt * np.sin(ANGLES)
        wave = np.sqrt((e - self.potential(x)) / self.kin)
        speed = 2 * self.kin * wave / HBAR
        half_period = np.sum(ANGLE_WEIGHTS * xt * np.cos(ANGLES) / speed)
        return 1 / (2 * half_period)

    def rate(self, t):
        boltz = np.exp(-(self.energy - self.energy[0]) / (KB * t))
        over = KB * t / H * np.exp(-(V0 - self.energy[0]) / (KB * t))
        return (np.sum(self.nu * self.prob * boltz) + over) / boltz.sum()

    def activation(self, t):
        d = 0.01
        slope = np.log(self.rate(t + d) / self.rate(t - d)) / (2 * d)
        return KB * t**2 * slope

    def level_off(self):
        return brentq(lambda t: self.rate(t) - 2 * self.plateau, 15, 150)


cosine = Barrier(0.0, MASS_H)
flat = Barrier(0.14, MASS_H)
deuterium = Barrier(0.14, MASS_D)

# Semiclassical matrix elements against exact bandwidths (4J).
band_ratios = []
for b in (cosine, flat):
    j_wkb = H * b.nu[:3] / (2 * np.pi) * np.exp(-b.theta[:3])
    ratio = b.width[:3] / 4 / j_wkb
    band_ratios.append(ratio)
    assert np.all(np.abs(ratio - 1) < 0.15), ratio

# Near the top the action must give the barrier-top frequency.
for b in (cosine, flat):
    e = V0 * 0.995
    t_near_top = (V0 - e) / (2 * KB * b.action(e))
    assert abs(t_near_top / b.t_c - 1) < 0.03

# Transmission: Schrodinger scattering on 50/cosh(x)^2, hbar = m = 1.
# The semiclassical formula has corrections of several percent here.
height = 50.0
for fraction in (0.8, 0.9):
    e = fraction * height
    k = np.sqrt(2 * e)
    edge = 8.0

    def wave_equation(x, y):
        return [y[1], 2 * (height / np.cosh(x)**2 - e) * y[0]]

    start = np.exp(1j * k * edge)
    sol = solve_ivp(wave_equation, (edge, -edge), [start, 1j * k * start],
                    method="DOP853", rtol=1e-9, atol=1e-10)
    psi, dpsi = sol.y[:, -1]
    exact = 1 / abs((psi + dpsi / (1j * k)) / 2)**2
    xt = np.arccosh(np.sqrt(height / e))
    x = xt * np.sin(ANGLES)
    root = np.sqrt(np.maximum(2 * (height / np.cosh(x)**2 - e), 0))
    theta = np.sum(ANGLE_WEIGHTS * xt * np.cos(ANGLES) * root)
    assert abs(1 / (1 + np.exp(2 * theta)) / exact - 1) < 0.12


# Parabolic thermal factor; energy in hbar*omega_b, ratio = T/T_c.
def thermal_factor(ratio, bottom):
    beta = 2 * np.pi / ratio
    return quad(lambda y: beta * np.exp(-beta * y)
                / (1 + np.exp(-2 * np.pi * y)), bottom, 20, limit=300,
                points=[0.0])[0]


factor_numeric = thermal_factor(1.5, -20)
factor_formula = (np.pi / 1.5) / np.sin(np.pi / 1.5)
assert abs(factor_numeric / factor_formula - 1) < 1e-6
growth = thermal_factor(0.8, -10) / thermal_factor(0.8, -5)
assert growth > 100

# Dephased two-site dynamics: population difference decays at twice the hop rate.
j_test, gamma_test = 1.0, 60.0
ham = np.array([[0, -j_test], [-j_test, 0]])
unit = np.eye(2)
liouville = (-1j * (np.kron(ham, unit) - np.kron(unit, ham.T))
             - gamma_test * np.diag([0, 1, 1, 0]))
decay = np.sort(-np.linalg.eigvals(liouville).real)
assert abs(decay[1] / 2 / (2 * j_test**2 / gamma_test) - 1) < 0.01

# Plateau from the exact bandwidth and dephasing at each wall collision.
band_plateaus = []
for b in (cosine, flat):
    value = 2 * (b.width[0] / 4 / HBAR)**2 / (2 * b.nu[0])
    band_plateaus.append(value)
    assert abs(value / b.plateau - 1) < 0.35

# Levelling off near 60 K for both shapes, despite different T_c.
for b in (cosine, flat):
    assert 55 < b.level_off() < 75
    assert b.activation(30) < 0.005
    assert b.activation(90) > 0.10
assert cosine.t_c - flat.t_c > 20
assert deuterium.plateau < flat.plateau / 100
assert deuterium.level_off() < flat.level_off()

print(f"Barrier height V0 = {V0:.2f} eV; site spacing a = {SPACING:.2f} nm")
print(f"H mass = {MASS_H:.5e} kg; D mass = {MASS_D:.5e} kg")
print(f"hbar^2/(2m) for H = {flat.kin:.5e} eV nm^2")
for name, b in (("cosine H", cosine), ("flat-top H", flat),
                ("flat-top D", deuterium)):
    print(f"[{name}] shape r = {b.r:.2f}")
    print(f"  hbar*omega well = {b.hw_well*1e3:.2f} meV, "
          f"top = {b.hw_top*1e3:.2f} meV")
    print(f"  T_c = {b.t_c:.1f} K; T_L = {b.level_off():.1f} K")
    print(f"  plateau rate k(0) = {b.plateau:.3e} 1/s per neighbour")
for name, b in (("cosine H", cosine), ("flat-top H", flat)):
    for n in range(len(b.energy)):
        print(f"{name} n={n}: E={b.energy[n]*1e3:.2f} meV, "
              f"nu={b.nu[n]:.3e} Hz, 2theta={2*b.theta[n]:.3f}, "
              f"P={b.prob[n]:.3e}")
for name, b, ratio, value in zip(("cosine", "flat-top"), (cosine, flat),
                                 band_ratios, band_plateaus):
    print(f"{name} H: ground bandwidth 4J = {b.width[0]:.3e} eV")
    print(f"  exact/semiclassical J, n=0,1,2: {np.round(ratio, 3)}")
    print(f"  plateau from exact bandwidth = {value:.3e} 1/s")
for t in (30, 45, 60, 75, 90, 120):
    print(f"T={t} K: cosine k={cosine.rate(t):.3e} 1/s, "
          f"Ea={cosine.activation(t)*1e3:.2f} meV; "
          f"flat k={flat.rate(t):.3e} 1/s, "
          f"Ea={flat.activation(t)*1e3:.2f} meV")
print(f"Parabolic thermal factor at T = 1.5 T_c: {factor_numeric:.4f}")
print(f"H/D plateau ratio, flat-top = {flat.plateau/deuterium.plateau:.3e}")
print("all good")
```

Printed output:

```
Barrier height V0 = 0.20 eV; site spacing a = 0.26 nm
H mass = 1.67353e-27 kg; D mass = 3.34449e-27 kg
hbar^2/(2m) for H = 2.07385e-05 eV nm^2
[cosine H] shape r = 0.00
  hbar*omega well = 49.22 meV, top = 49.22 meV
  T_c = 90.9 K; T_L = 63.1 K
  plateau rate k(0) = 2.794e+01 1/s per neighbour
[flat-top H] shape r = 0.14
  hbar*omega well = 61.47 meV, top = 32.65 meV
  T_c = 60.3 K; T_L = 64.4 K
  plateau rate k(0) = 3.679e+00 1/s per neighbour
[flat-top D] shape r = 0.14
  hbar*omega well = 43.48 meV, top = 23.09 meV
  T_c = 42.7 K; T_L = 44.0 K
  plateau rate k(0) = 1.764e-06 1/s per neighbour
cosine H n=0: E=23.83 meV, nu=1.153e+13 Hz, 2theta=26.746, P=2.423e-12
cosine H n=1: E=69.79 meV, nu=1.072e+13 Hz, 2theta=18.501, P=9.224e-09
cosine H n=2: E=112.12 meV, nu=9.792e+12 Hz, 2theta=11.969, P=6.335e-06
cosine H n=3: E=150.10 meV, nu=8.665e+12 Hz, 2theta=6.591, P=1.371e-03
cosine H n=4: E=182.52 meV, nu=7.076e+12 Hz, 2theta=2.257, P=9.476e-02
flat-top H n=0: E=29.13 meV, nu=1.411e+13 Hz, 2theta=28.975, P=2.608e-13
flat-top H n=1: E=83.93 meV, nu=1.243e+13 Hz, 2theta=19.449, P=3.576e-09
flat-top H n=2: E=131.29 meV, nu=1.052e+13 Hz, 2theta=11.738, P=7.981e-06
flat-top H n=3: E=169.86 meV, nu=8.208e+12 Hz, 2theta=5.376, P=4.607e-03
flat-top H n=4: E=198.32 meV, nu=4.221e+12 Hz, 2theta=0.321, P=4.205e-01
cosine H: ground bandwidth 4J = 5.216e-08 eV
  exact/semiclassical J, n=0,1,2: [1.104 1.047 1.031]
  plateau from exact bandwidth = 3.403e+01 1/s
flat-top H: ground bandwidth 4J = 2.104e-08 eV
  exact/semiclassical J, n=0,1,2: [1.109 1.041 1.013]
  plateau from exact bandwidth = 4.525e+00 1/s
T=30 K: cosine k=2.795e+01 1/s, Ea=0.00 meV; flat k=3.679e+00 1/s, Ea=0.00 meV
T=45 K: cosine k=2.865e+01 1/s, Ea=1.15 meV; flat k=3.712e+00 1/s, Ea=0.49 meV
T=60 K: cosine k=4.427e+01 1/s, Ea=19.84 meV; flat k=5.083e+00 1/s, Ea=18.53 meV
T=75 K: cosine k=2.365e+02 1/s, Ea=74.87 meV; flat k=5.035e+01 1/s, Ea=113.91 meV
T=90 K: cosine k=3.124e+03 1/s, Ea=123.43 meV; flat k=1.801e+03 1/s, Ea=155.23 meV
T=120 K: cosine k=3.135e+05 1/s, Ea=157.73 meV; flat k=3.551e+05 1/s, Ea=169.94 meV
Parabolic thermal factor at T = 1.5 T_c: 2.4184
H/D plateau ratio, flat-top = 2.086e+06
all good
```
